# Reflection by a mass step and its momentum-dependent effective barrier: a numerical check

```python
"""Reflection at an abrupt effective-mass step (BenDaniel-Duke Hamiltonian).
Result under test: r = (v1 - v2)/(v1 + v2), v = hbar*q/m, where the energy
E_z = E - hbar^2 k^2/(2 m1) meets the effective step
V_eff = V0 + (hbar^2 k^2/2)(1/m2 - 1/m1).
At V0 = k = 0: R = ((sqrt(m2)-sqrt(m1))/(sqrt(m2)+sqrt(m1)))^2.
m1, m2: masses left and right of z=0 in electron masses; V0: band offset (eV);
E: total energy from the left band edge (eV); k: in-plane wavevector (1/nm);
C = hbar^2/(2 m_e) in eV nm^2. Lengths are in nm.
"""
import cmath
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
KB = const.k / const.e


def effective_step(k, m1, m2, V0=0.0):
    return V0 + C * k**2 * (1 / m2 - 1 / m1)


def wavevectors(E, k, m1, m2, V0=0.0):
    Ez = E - C * k**2 / m1
    q1 = cmath.sqrt(m1 * Ez / C)
    q2 = cmath.sqrt(m2 * (Ez - effective_step(k, m1, m2, V0)) / C)
    return q1, q2


def formula_r(E, k, m1, m2, V0=0.0):
    q1, q2 = wavevectors(E, k, m1, m2, V0)
    return (q1 / m1 - q2 / m2) / (q1 / m1 + q2 / m2)


def lattice_r(mass, potential, E, k=0.0, beta=-1.0, half=1.0, a=0.02):
    """Amplitude r from the discretized operator m^al d m^beta d m^al,
    2*al + beta = -1, acting on chi = m^al * phi; no matching is imposed."""
    n = round(half / a)
    mid = (np.arange(-n - 1, n + 1) + 0.5) * a
    m = mass(mid)
    t = C * m**beta / a**2
    w = (E - potential(mid)) * m**(1 + beta) - C * k**2 * m**beta

    def bloch_factor(i):
        x = 1 - w[i] / (2 * t[i])
        if abs(x) <= 1:
            return x + 1j * math.sqrt(1 - x * x)
        return x - math.sqrt(x * x - 1)

    after, here = bloch_factor(-1), 1.0
    for p in range(2 * n + 1, 0, -1):
        w_node = 0.5 * (w[p - 1] + w[p])
        before = here - (t[p] * (after - here) + w_node * here) / t[p - 1]
        after, here = here, before
    lam = bloch_factor(0)
    j = -(n + 1)
    waves = np.array([[lam**j, lam**(-j)], [lam**(j + 1), lam**(-j - 1)]])
    incoming, reflected = np.linalg.solve(waves, np.array([here, after]))
    return reflected / incoming


def step(left, right):
    return lambda z: np.where(z < 0, left, right)


def k_at_angle(E, m1, degrees):
    return math.sqrt(m1 * E / C) * math.sin(math.radians(degrees))


# Rough GaAs (light) and Al0.3Ga0.7As (heavy) parameters
light, heavy = 0.067, 0.092
gap_light, gap_heavy = 1.42, 1.80
offset, L_valley = 0.25, 0.30
E_low, E_high = 0.050, 0.300
k_example, temperature, field = 0.20, 300.0, 1.0e-3   # 1/nm, K, V/nm

# Complex reflection amplitude: lattice operator against the formula
theta_crit = math.degrees(math.asin(math.sqrt(light / heavy)))
theta_zero = math.degrees(math.atan(math.sqrt(light / heavy)))
cases = [(E_low, 0.0, light, heavy, 0.0), (0.2, 0.0, light, heavy, 0.0),
         (E_high, 0.0, light, heavy, offset),
         (E_high, k_example, light, heavy, offset),
         (0.1, 0.0, 0.05, 0.20, 0.0)]
for angle in (0, 30, 50, 58, 59, 65, 80):
    cases.append((E_low, k_at_angle(E_low, heavy, angle), heavy, light, 0.0))
lattice_error = 0.0
for E, k, m1, m2, V0 in cases:
    numeric = lattice_r(step(m1, m2), step(0.0, V0), E, k)
    lattice_error = max(lattice_error, abs(numeric - formula_r(E, k, m1, m2, V0)))
assert lattice_error < 3e-4   # lattice error of order (q a)^2

# Normal-incidence closed form, also independent of energy
r_mass = (math.sqrt(heavy) - math.sqrt(light)) / (math.sqrt(heavy) + math.sqrt(light))
for E in (0.01, E_low, 0.2):
    numeric = lattice_r(step(light, heavy), step(0.0, 0.0), E)
    assert abs(numeric - r_mass) < 1e-4

# Total reflection starts between 58 and 59 degrees; no reflection at theta_zero
R_lattice = {}
for angle in (58, 59, theta_zero):
    R_lattice[angle] = abs(lattice_r(step(heavy, light), step(0.0, 0.0), E_low,
                                     k_at_angle(E_low, heavy, angle)))**2
assert 58 < theta_crit < 59
assert R_lattice[58] < 0.9 and abs(R_lattice[59] - 1) < 1e-8
assert R_lattice[theta_zero] < 1e-8

# Offset that cancels the mass reflection at normal incidence
V_cancel = E_low * (1 - heavy / light)
assert abs(lattice_r(step(light, heavy), step(0.0, V_cancel), E_low)) < 1e-4

# Other operator orderings change the reflection amplitude (beta = 0: only its sign here)
for beta in (-1.0, -0.5, 0.0):
    s = beta + 0.5
    expected = (light**s - heavy**s) / (light**s + heavy**s)
    numeric = lattice_r(step(light, heavy), step(0.0, 0.0), E_low, beta=beta)
    assert abs(numeric - expected) < 1e-4
R_other = abs(lattice_r(step(light, heavy), step(0.0, 0.0), E_low, beta=-0.5))**2

# Two-dimensional box, periodic in x, hard walls in z, against matched levels
mA, mB, V_box, a_box, b_box, Lx, h, nx = 0.05, 0.15, 0.03, 8.0, 12.0, 12.0, 0.1, 5
n_mid = round((a_box + b_box) / h)
z_mid = (np.arange(n_mid) + 0.5) * h
m_mid = np.where(z_mid < a_box, mA, mB)
V_mid = np.where(z_mid < a_box, 0.0, V_box)
hop = C / (m_mid * h**2)
Hz = (np.diag(hop[:-1] + hop[1:] + 0.5 * (V_mid[:-1] + V_mid[1:]))
      - np.diag(hop[1:-1], 1) - np.diag(hop[1:-1], -1))
inverse_mass = np.diag(0.5 * (1 / m_mid[:-1] + 1 / m_mid[1:]))
x = np.arange(nx) * Lx / nx
k_list = 2 * np.pi * np.arange(-2, 3) / Lx
Kx = sum(k**2 * np.cos(k * (x[:, None] - x[None, :])) for k in k_list) / nx
H2d = np.kron(np.eye(nx), Hz) + C * np.kron(Kx, inverse_mass)
box_levels = np.linalg.eigvalsh(H2d)[:8]


def box_condition(E, k):
    q1, q2 = wavevectors(E, k, mA, mB, V_box)
    s1 = cmath.sin(q1 * a_box) / q1 if abs(q1) > 1e-9 else a_box
    s2 = cmath.sin(q2 * b_box) / q2 if abs(q2) > 1e-9 else b_box
    return (cmath.cos(q1 * a_box) * s2 / mA + cmath.cos(q2 * b_box) * s1 / mB).real


matched = []
scan = np.linspace(1e-4, 0.40, 1500)
for k in k_list:
    values = [box_condition(E, k) for E in scan]
    for i in range(len(scan) - 1):
        if values[i] * values[i + 1] < 0:
            matched.append(brentq(box_condition, scan[i], scan[i + 1], args=(k,)))
matched = np.array(sorted(matched)[:8])
assert len(matched) == 8
box_error = np.max(np.abs(matched / box_levels - 1))
assert box_error < 3e-3   # second-order grid error in z

# Continuity of phi' in place of phi'/m fails to conserve current
q1, q2 = [q.real for q in wavevectors(E_low, 0.0, light, heavy)]
r_wrong = (q1 - q2) / (q1 + q2)
flux_wrong = r_wrong**2 + (q2 / heavy) / (q1 / light) * (1 + r_wrong)**2
r_right = formula_r(E_low, 0.0, light, heavy).real
flux_right = r_right**2 + (q2 / heavy) / (q1 / light) * (1 + r_right)**2
assert abs(flux_right - 1) < 1e-12 and abs(flux_wrong - 1) > 0.1

# Linear grading of the mass over a width, zero offset throughout
R_graded = {}
for width in (1.0, 5.0, 20.0):
    profile = lambda z, w=width: np.interp(z, [-w / 2, w / 2], [light, heavy])
    R_graded[width] = abs(lattice_r(profile, step(0.0, 0.0), E_low,
                                    half=width / 2 + 1))**2
assert R_graded[5.0] < R_graded[1.0] < r_mass**2
assert R_graded[20.0] < 0.1 * r_mass**2


# Two-band nonparabolic mass m(E) = m (1 + E/gap), checked by diagonalization
def band_mass(m, E_above_edge, gap):
    return m * (1 + E_above_edge / gap)


q_test = 0.7
coupling = math.sqrt(C * gap_light / light) * q_test
E_band = np.linalg.eigvalsh([[0.0, coupling], [coupling, -gap_light]])[1]
assert abs(C * q_test**2 / band_mass(light, E_band, gap_light) - E_band) < 1e-10

light_E = band_mass(light, E_high, gap_light)
heavy_E = band_mass(heavy, E_high - offset, gap_heavy)
R_real = abs(formula_r(E_high, 0.0, light, heavy, offset))**2
R_same_mass = abs(formula_r(E_high, 0.0, light, light, offset))**2
R_nonpar = abs(formula_r(E_high, 0.0, light_E, heavy_E, offset))**2
R_low_nonpar = abs(formula_r(E_low, 0.0, band_mass(light, E_low, gap_light),
                             band_mass(heavy, E_low, gap_heavy)))**2

# Mean step change for a Boltzmann distribution of in-plane momentum
kT = KB * temperature
weight = lambda k: k * math.exp(-C * k**2 / (light * kT))
norm = quad(weight, 0, 3)[0]
mean_shift = quad(lambda k: weight(k) * effective_step(k, light, heavy), 0, 3)[0] / norm
assert abs(mean_shift + kT * (1 - light / heavy)) < 1e-8

k65 = k_at_angle(E_low, heavy, 65)
kappa65 = wavevectors(E_low, k65, heavy, light)[1].imag
sin_out = math.sqrt(heavy / light) * math.sin(math.radians(30))

print(f"hbar^2/(2 m_e) = {C:.6f} eV nm^2")
print(f"rough masses: GaAs {light}, Al0.3Ga0.7As {heavy} m_e")
print(f"rough gaps: GaAs {gap_light}, Al0.3Ga0.7As {gap_heavy} eV")
print(f"rough conduction offset = {offset} eV; rough GaAs L valley = {L_valley} eV")
print("-- zero offset, GaAs mass to AlGaAs mass, normal incidence --")
print(f"energy E = {E_low*1e3:.1f} meV")
print(f"q1 = {q1:.4f} 1/nm, q2 = {q2:.4f} 1/nm")
print(f"wavelength on side 1 = {2*math.pi/q1:.2f} nm")
print(f"velocity ratio v2/v1 = {(q2/heavy)/(q1/light):.4f}")
print(f"r = {r_right:.5f}, R = {100*r_right**2:.3f} %, T = {100*(1-r_right**2):.3f} %")
print(f"R+T if phi' were continuous = {flux_wrong:.4f}")
for ratio in (2, 4, 10):
    print(f"R for mass ratio {ratio} = {100*abs(formula_r(E_low,0,0.05,0.05*ratio))**2:.2f} %")
print("-- zero offset, AlGaAs mass to GaAs mass, oblique, same E --")
print(f"angle of no reflection = {theta_zero:.2f} deg")
print(f"critical angle = {theta_crit:.2f} deg")
print(f"refracted angle for 30 deg incidence = {math.degrees(math.asin(sin_out)):.2f} deg")
for angle in (0, 30, 50, 58, 65):
    R = abs(formula_r(E_low, k_at_angle(E_low, heavy, angle), heavy, light))**2
    print(f"R at {angle} deg = {100*R:.3f} %")
print(f"at 65 deg: k = {k65:.4f} 1/nm")
print(f"at 65 deg: E_z = {1e3*(E_low-C*k65**2/heavy):.2f} meV")
print(f"at 65 deg: effective barrier = {1e3*effective_step(k65,heavy,light):.2f} meV")
print(f"at 65 deg: amplitude decay length = {1/kappa65:.2f} nm")
print("-- rough real offset, GaAs to AlGaAs --")
print(f"E = {E_high*1e3:.0f} meV: R with both masses = {100*R_real:.2f} %")
print(f"same, GaAs mass on both sides = {100*R_same_mass:.2f} %")
print(f"step change at k = {k_example:.2f} 1/nm: {1e3*effective_step(k_example,light,heavy):.2f} meV")
print(f"effective step there = {1e3*effective_step(k_example,light,heavy,offset):.2f} meV")
print(f"kT at {temperature:.0f} K = {1e3*kT:.2f} meV")
print(f"thermal mean step change, incident electrons = {1e3*mean_shift:.2f} meV")
print("-- neglected effects --")
print(f"two-band masses at {E_high*1e3:.0f} meV: {light_E:.4f}, {heavy_E:.4f} m_e")
print(f"R at real offset with these masses = {100*R_nonpar:.2f} %")
print(f"parabolic step formula at k = {k_example:.2f} 1/nm with these fixed masses (not the two-band edge difference at that k) = {1e3*effective_step(k_example,light_E,heavy_E):.2f} meV")
print(f"zero-offset R at {E_low*1e3:.0f} meV, two-band masses = {100*R_low_nonpar:.3f} %")
for width, R in R_graded.items():
    print(f"zero-offset R, mass graded over {width:.0f} nm = {100*R:.4f} %")
print(f"offset cancelling the mass reflection = {1e3*V_cancel:.2f} meV")
print(f"R with residual offset +10 meV = {100*abs(formula_r(E_low,0,light,heavy,0.01))**2:.3f} %")
print(f"field {field*1e4:.0f} kV/cm: potential drop over 1/q1 = {1e3*field/q1:.2f} meV")
print(f"E / L-valley height at the real offset = {E_high/L_valley:.2f}")
print(f"zero-offset R for ordering beta = -1/2: {100*R_other:.1e} %")
print("-- checks --")
print(f"largest |r(lattice) - r(formula)| = {lattice_error:.1e}")
print(f"largest relative box-level difference = {box_error:.1e}")
print("no test failed")
```

Printed output:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
rough masses: GaAs 0.067, Al0.3Ga0.7As 0.092 m_e
rough gaps: GaAs 1.42, Al0.3Ga0.7As 1.8 eV
rough conduction offset = 0.25 eV; rough GaAs L valley = 0.3 eV
-- zero offset, GaAs mass to AlGaAs mass, normal incidence --
energy E = 50.0 meV
q1 = 0.2965 1/nm, q2 = 0.3475 1/nm
wavelength on side 1 = 21.19 nm
velocity ratio v2/v1 = 0.8534
r = 0.07911, R = 0.626 %, T = 99.374 %
R+T if phi' were continuous = 0.7300
R for mass ratio 2 = 2.94 %
R for mass ratio 4 = 11.11 %
R for mass ratio 10 = 26.99 %
-- zero offset, AlGaAs mass to GaAs mass, oblique, same E --
angle of no reflection = 40.48 deg
critical angle = 58.58 deg
refracted angle for 30 deg incidence = 35.87 deg
R at 0 deg = 0.626 %
R at 30 deg = 0.212 %
R at 50 deg = 1.189 %
R at 58 deg = 36.487 %
R at 65 deg = 100.000 %
at 65 deg: k = 0.3149 1/nm
at 65 deg: E_z = 8.93 meV
at 65 deg: effective barrier = 15.32 meV
at 65 deg: amplitude decay length = 9.43 nm
-- rough real offset, GaAs to AlGaAs --
E = 300 meV: R with both masses = 23.35 %
same, GaAs mass on both sides = 17.66 %
step change at k = 0.20 1/nm: -6.18 meV
effective step there = 243.82 meV
kT at 300 K = 25.85 meV
thermal mean step change, incident electrons = -7.02 meV
-- neglected effects --
two-band masses at 300 meV: 0.0812, 0.0946 m_e
R at real offset with these masses = 20.35 %
parabolic step formula at k = 0.20 1/nm with these fixed masses (not the two-band edge difference at that k) = -2.66 meV
zero-offset R at 50 meV, two-band masses = 0.598 %
zero-offset R, mass graded over 1 nm = 0.6046 %
zero-offset R, mass graded over 5 nm = 0.2428 %
zero-offset R, mass graded over 20 nm = 0.0014 %
offset cancelling the mass reflection = -18.66 meV
R with residual offset +10 meV = 1.802 %
field 10 kV/cm: potential drop over 1/q1 = 3.37 meV
E / L-valley height at the real offset = 1.00
zero-offset R for ordering beta = -1/2: 6.7e-11 %
-- checks --
largest |r(lattice) - r(formula)| = 8.7e-06
largest relative box-level difference = 3.3e-04
no test failed
```
